# Where does the trap-limited current law $J\propto V^{l+1}/L^{2l+1}$ come from?

> I am modelling an electron-only MEH-PPV device whose electron traps are distributed exponentially in energy below the transport level. The Mark–Helfrich law is quoted to me as
>
> $$J=q^{1-l}\mu N_c\left[\frac{\varepsilon\, l}{N_t(l+1)}\right]^l\left[\frac{2l+1}{l+1}\right]^{l+1}\frac{V^{l+1}}{L^{2l+1}},\qquad l=\frac{T_t}{T}.$$
>
> How do I get this, including the prefactor? And why does putting $l=1$ and $N_c=N_t$ give the Mott–Gurney form $\tfrac98\varepsilon\mu V^2/L^3$, when the device is supposed to be full of traps?

## Answer

The traps fix a power law between free and trapped electron densities. Inserting it into Poisson's equation at constant current gives a separable equation for the field, and one more integration gives the voltage.

### Premises and conventions

The cathode is at $x=0$ and the anode at $x=L$. Electrons move towards $+x$, so the electric field points towards $-x$. I write $F>0$ for its magnitude, $J>0$ for the magnitude of the current density and $q>0$ for the elementary charge. $V$ is the electrostatic potential difference across the layer, so $V=\int_0^L F\,dx$.

1. There are no holes, and the state is steady. Continuity then makes $J$ independent of $x$.
2. Current is carried by drift of free electrons with constant mobility $\mu$; diffusion is left out: $J=q\mu nF$.
3. Free electrons obey Boltzmann statistics at the transport level $E_c$, with effective density of states $N_c$: $n=N_c\,e^{-(E_c-E_F)/k_BT}$.
4. The traps have total density $N_t$ and the distribution
$$g(E)=\frac{N_t}{k_BT_t}\,e^{-(E_c-E)/k_BT_t},\qquad E<E_c,\quad T_t>T.$$
5. Traps and free electrons share one quasi-Fermi level $E_F(x)<E_c$. Traps below it are filled and traps above it are empty.
6. Trapped charge dominates, $n\ll n_t$, and there is no other fixed charge. The permittivity $\varepsilon$ is uniform.
7. The cathode is ohmic, expressed as $F(0)=0$.

### Step 1: free density from trapped density

By premises 4 and 5,

$$n_t=\int_{-\infty}^{E_F}g(E)\,dE=N_t\,e^{-(E_c-E_F)/k_BT_t}.$$

Since $T_t=lT$, the exponential here is the $1/l$ power of the one in premise 3. Therefore

$$n_t=N_t\left(\frac{n}{N_c}\right)^{1/l},\qquad n=N_c\left(\frac{n_t}{N_t}\right)^{l}.$$

### Step 2: an equation for the field

With the sign convention above, Poisson's equation reads $dF/dx=q(n+n_t)/\varepsilon$. Premise 6 reduces it to $dF/dx=qn_t/\varepsilon$. Substituting Step 1 and $n=J/(q\mu F)$ gives

$$\frac{dF}{dx}=\frac{qN_t}{\varepsilon}\left(\frac{J}{q\mu N_cF}\right)^{1/l}.$$

Collecting the field on the left,

$$F^{1/l}\frac{dF}{dx}=A,\qquad A=\frac{qN_t}{\varepsilon}\left(\frac{J}{q\mu N_c}\right)^{1/l}.$$

$A$ does not depend on $x$, because $J$ does not.

### Step 3: integrate for the field

Integrating from $0$ to $x$ with $F(0)=0$,

$$\frac{l}{l+1}F^{(l+1)/l}=Ax
\quad\Longrightarrow\quad
F(x)=\left[\frac{(l+1)A}{l}\right]^{l/(l+1)}x^{l/(l+1)}.$$

### Step 4: integrate for the voltage

The exponent of $x$ rises to $l/(l+1)+1=(2l+1)/(l+1)$, so

$$V=\int_0^LF\,dx=\left[\frac{(l+1)A}{l}\right]^{l/(l+1)}\frac{l+1}{2l+1}\,L^{(2l+1)/(l+1)}.$$

Raise both sides to the power $l+1$:

$$V^{l+1}=\left(\frac{l+1}{l}\right)^{l}A^l\left(\frac{l+1}{2l+1}\right)^{l+1}L^{2l+1}.$$

### Step 5: solve for the current

From its definition, $A^l=(qN_t/\varepsilon)^l\,J/(q\mu N_c)$. Inserting this and isolating $J$,

$$J=q\mu N_c\left(\frac{\varepsilon}{qN_t}\right)^l\left(\frac{l}{l+1}\right)^l\left(\frac{2l+1}{l+1}\right)^{l+1}\frac{V^{l+1}}{L^{2l+1}}.$$

Combining the powers of $q$ into $q^{1-l}$ gives the law in the question. For numerical work, group it so that the bracket raised to the power $l$ is dimensionless:

$$J=q\mu N_c\frac VL\left[\frac{\varepsilon V}{qN_tL^2}\,\frac{l}{l+1}\right]^l\left(\frac{2l+1}{l+1}\right)^{l+1}.$$

### Why $l=1$, $N_c=N_t$ looks trap-free

The prefactor becomes $\varepsilon\mu\cdot\tfrac12\cdot\left(\tfrac32\right)^2=\tfrac98\varepsilon\mu$, and the powers become $V^2/L^3$.

The reason is in Step 1: these values give $n_t=n$. The reduced Poisson equation is then $dF/dx=qn/\varepsilon$, which is the equation of a layer without traps. The agreement checks the algebra. It does not describe a trap-filled device, since $n_t=n$ contradicts premise 6.

### What sharp trap filling changes

Replace the sharp filling in premise 5 by the Fermi function. With $\theta=n/N_c$ and $s=(E_c-E)/k_BT_t$,

$$n_t=N_t\int_0^\infty\frac{e^{-s}\,ds}{1+\theta^{-1}e^{-ls}}
=N_t\,\theta^{1/l}\int_0^{\theta^{-1/l}}\frac{dy}{1+y^l},$$

where $y=\theta^{-1/l}e^{-s}$. For $l>1$ and $\theta\to0$ the last integral tends to

$$C=\frac{\pi/l}{\sin(\pi/l)}.$$

Sharp filling amounts to $C=1$. In this limit the power law of Step 1 survives with $N_t$ replaced by $CN_t$, so the current is divided by $C^l$.

### Numerical illustration: an electron-only MEH-PPV device

Take a layer of thickness $L=$ 200 nm at $T=$ 300 K with $V=$ 5 V across it. The material parameters are assumed, so the results belong to this model device:

| Assumed parameter | Value |
|---|---|
| relative permittivity | 3 |
| electron mobility $\mu$ | 5 × 10⁻⁷ cm²/(V s) |
| $N_c$ | 10²⁰ cm⁻³ |
| $N_t$ | 10¹⁸ cm⁻³ |
| $T_t$ | 1500 K |

Then $l=$ 5, and the grouped formula gives

**$J=$ 1.17 × 10⁻⁷ A/cm².**

Doubling $V$ multiplies this by $2^{l+1}=$ 64. The trap-free expression $\tfrac98\varepsilon\mu V^2/L^3$ with the same mobility would give 4.67 × 10⁻⁴ A/cm², so the traps lower the current by a factor of 4000. With Fermi-function filling, $C=$ 1.069 and the current becomes 8.37 × 10⁻⁸ A/cm².

Now test premise 6. Steps 3 and 4 together give

$$F(x)=\frac{2l+1}{l+1}\frac VL\left(\frac xL\right)^{l/(l+1)},$$

and Poisson's equation then gives

$$n_t(x)=\frac{\varepsilon V}{qL^2}\,\frac{l(2l+1)}{(l+1)^2}\left(\frac xL\right)^{-1/(l+1)}.$$

At the anode, $n_t=$ 3.17 × 10¹⁶ cm⁻³, while Step 1 gives $n=$ 3.18 × 10¹² cm⁻³. Their ratio,

$$\frac{n}{n_t}=\frac{N_c}{N_t}\left(\frac{n_t}{N_t}\right)^{l-1},$$

grows towards the cathode, because $n_t$ does and $l>1$. At $x=L/100$ it is still only 0.00216. The solution diverges in density at $x=0$, so premises 5 and 6 fail close to the cathode. However, the whole region $x<L/100$ carries only the fraction $(1/100)^{(2l+1)/(l+1)}=$ 2.15 × 10⁻⁴ of the voltage in this solution.